# Charge renormalization in the reduced Bogoliubov–Dirac–Fock model: verification in Python

```python
"""Charge renormalization in the reduced Bogoliubov-Dirac-Fock model.

Result under test: a nucleus of bare charge Z with N electrons shows at large
distance the charge (Z-N)/(1+alpha*B), where
  B = [ (2/3) arsinh(cut) - 2v/3 + v^3/9 ] / pi,   v = cut/sqrt(1+cut^2),
and B = (2/(3 pi)) ln(cut) + constant + O(1/cut^2).
Units: hbar = c = electron mass = 1. alpha: bare coupling; cut: largest
one-particle momentum. The test solves the nonlinear mean-field equations in a
spherical cavity, and separately integrates the linear response of the vacuum.
Densities count electrons, so a positive induced number screens the nucleus.
"""
import numpy as np
from scipy.constants import fine_structure
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.special import erf, erfc, jv, spherical_jn

pi = np.pi


def B_of_rapidity(t):
    """Closed form of B, with cut = sinh(t)."""
    v = np.tanh(t)
    return (2 * t / 3 - 2 * v / 3 + v**3 / 9) / pi


def B_closed(cut):
    return B_of_rapidity(np.arcsinh(cut))


def gauss(n, a, b):
    x, w = np.polynomial.legendre.leggauss(n)
    return a + (b - a) * (x + 1) / 2, w * (b - a) / 2


# ---------- linear response from explicit Dirac matrices ----------
sx = np.array([[0, 1], [1, 0]], complex)
sz = np.array([[1, 0], [0, -1]], complex)
dirac_x, dirac_z = np.kron(sx, sx), np.kron(sx, sz)
dirac_beta = np.kron(sz, np.eye(2))


def projector(px, pz, sign):
    energy = np.sqrt(1 + px**2 + pz**2)
    h = (px[..., None, None] * dirac_x + pz[..., None, None] * dirac_z
         + dirac_beta)
    return (np.eye(4) + sign * h / energy[..., None, None]) / 2, energy


def B_direct(k, cut):
    """Response at momentum k; both momenta l+k/2, l-k/2 inside the cutoff."""
    u, wu = gauss(24, 0, 1)
    lmax = -k * u / 2 + np.sqrt(k**2 * u**2 / 4 + cut**2 - k**2 / 4)
    s, ws = gauss(70, 0, 1)
    tmax = np.arcsinh(lmax)[:, None]
    t = tmax * s
    l = np.sinh(t)
    lx, lz = l * np.sqrt(1 - u**2)[:, None], l * u[:, None]
    plus, ep = projector(lx, lz + k / 2, 1)
    minus, eq = projector(lx, lz - k / 2, -1)
    trace = np.einsum('abij,abji->ab', plus, minus).real
    volume = 4 * pi * l**2 * np.cosh(t) * tmax * ws * wu[:, None]
    integral = np.sum(volume * trace / (ep + eq))
    return 4 * pi / k**2 * 2 / (2 * pi)**3 * integral


k0 = 0.02
cutoffs = [3.0, 30.0, 300.0]
B_numeric = []
for c in cutoffs:
    # the combination removes the term linear in k
    value = 2 * B_direct(k0, c) - B_direct(2 * k0, c)
    B_numeric.append(value)
    assert abs(value / B_closed(c) - 1) < 5e-4

cut = 3.0
B0 = B_closed(cut)
e_cut = np.sqrt(1 + cut**2)
cusp_formula = cut**2 * (1 - cut**2 / e_cut**2 / 2) / (4 * pi * e_cut**3)
cusp_numeric = (4 * (B0 - B_direct(k0, cut))
                - (B0 - B_direct(2 * k0, cut))) / (2 * k0)
assert abs(cusp_numeric / cusp_formula - 1) < 0.02

constant = (2 * np.log(2) - 5 / 3) / (3 * pi)
rest = B_closed(30.0) - 2 * np.log(30.0) / (3 * pi) - constant
assert abs(rest * 30.0**2 * 3 * pi - 1) < 0.01

# ---------- nonlinear mean field in a spherical cavity ----------
alpha, Z, width = 0.3, 3.0, 0.5
L = 34.25 * pi / cut
r, w = gauss(240, 0, L)


def build_channels():
    """Free Dirac states with momentum below cut, for each kappa.

    The component of smaller orbital momentum vanishes at the wall; this treats
    electrons and positrons alike and admits no surface state.
    """
    channels = []
    X = cut * L
    k = 1
    while k - 0.5 < X - 0.2:
        order = k - 0.5
        x = np.linspace(order, X, int((X - order) / 0.5) + 3)
        y = jv(order, x)
        hit = np.where(y[:-1] * y[1:] < 0)[0]
        if len(hit) == 0:
            break
        a, b, ya = x[hit], x[hit + 1], y[hit]
        for _ in range(48):
            mid = (a + b) / 2
            same = jv(order, mid) * ya > 0
            a, b = np.where(same, mid, a), np.where(same, b, mid)
        p = (a + b) / 2 / L
        waves = []
        for l in (k - 1, k):
            f = r[:, None] * spherical_jn(l, np.outer(r, p))
            f = f / np.sqrt(w @ f**2)
            overlap = f.T @ (w[:, None] * f)
            assert np.max(abs(overlap - np.eye(len(p)))) < 1e-6
            waves.append(f)
        E = np.sqrt(1 + p**2)
        cc, ss = np.sqrt((E + 1) / (2 * E)), np.sqrt((E - 1) / (2 * E))
        for kappa, (up, low) in ((-k, waves), (k, waves[::-1])):
            Fu = np.hstack([up * cc, -up * ss])
            Fl = np.hstack([low * ss, low * cc])
            channels.append((kappa, E, Fu, Fl))
        k += 1
    return channels


channels = build_channels()


def radial_density(Fu, Fl, q):
    return np.sum((Fu @ q) * Fu, axis=1) + np.sum((Fl @ q) * Fl, axis=1)


def fill(V, shells, split=False):
    """Radial number density of Q for potential energy V.

    shells = 1 adds the lowest bound level with kappa = -1 (two electrons).
    split returns diagonal, linear off-diagonal and remaining parts.
    """
    total = np.zeros_like(r)
    diagonal, linear = np.zeros_like(r), np.zeros_like(r)
    highest, lowest = -np.inf, np.inf
    for kappa, E, Fu, Fl in channels:
        n = len(E)
        wv = (w * V)[:, None]
        W = Fu.T @ (wv * Fu) + Fl.T @ (wv * Fl)
        e, C = eigh(W + np.diag(np.concatenate([E, -E])))
        occ = n + (shells if kappa == -1 else 0)
        Q = C[:, :occ] @ C[:, :occ].T
        Q[range(n, 2 * n), range(n, 2 * n)] -= 1
        g = 2 * abs(kappa)
        total += g * radial_density(Fu, Fl, Q)
        highest, lowest = max(highest, e[occ - 1]), min(lowest, e[occ])
        if split:
            D = np.zeros_like(Q)
            D[:n, :n], D[n:, n:] = Q[:n, :n], Q[n:, n:]
            M = np.zeros_like(Q)
            M[:n, n:] = -W[:n, n:] / (E[:, None] + E[None, :])
            M[n:, :n] = M[:n, n:].T
            diagonal += g * radial_density(Fu, Fl, D)
            linear += g * radial_density(Fu, Fl, M)
    if split:
        return total, diagonal, linear, total - diagonal - linear
    return total, highest, lowest


coulomb = w[None, :] / np.maximum(r[:, None], r[None, :])
V_nucleus = -alpha * Z * erf(r / (np.sqrt(2) * width)) / r


def solve(shells, mixing):
    V = V_nucleus.copy()
    for step in range(45):
        n, highest, lowest = fill(V, shells)
        change = V_nucleus + alpha * coulomb @ n - V
        if np.max(abs(change)) < 1e-7:
            break
        V = V + mixing * change
    assert np.max(abs(change)) < 1e-7
    assert highest < lowest
    return fill(V, shells, split=True), highest, lowest


def window(R):
    return erfc((r - R) / (0.15 * R)) / 2


def count(n, R):
    return np.sum(w * window(R) * n)


radii = [5.0, 10.0, 20.0]
R = radii[-1]
vac, vac_high, vac_low = solve(0, 1.0)
ion, ion_high, ion_low = solve(1, 0.65)

# vacuum polarized by the nucleus alone
assert vac_high < 0 < vac_low
induced = count(vac[0], R)
observed = Z - induced
B_box = induced / (alpha * observed)
predicted = Z / (1 + alpha * B0)
assert abs(B_box / B0 - 1) < 0.03
assert abs(observed / predicted - 1) < 0.005

# nonlinear terms move charge about but carry none to infinity
nonlinear = vac[1] + vac[3]
net = count(nonlinear, R)
moved = count(abs(nonlinear), R)
assert abs(net) < 0.03 * count(vac[2], R)
assert abs(net) < 0.3 * moved

# the induced charge sums to zero over the box: its opposite part is at the wall
box_total = np.sum(w * vac[0])
near_wall = np.sum(w * vac[0] * (1 - erfc((r - (L - 6)) / 1.5) / 2))
assert abs(box_total) < 1e-5
assert abs(near_wall / induced + 1) < 0.1

# two bound electrons
observed_ion = Z - count(ion[0], R)
predicted_ion = (Z - 2) / (1 + alpha * B0)
assert abs(observed_ion - predicted_ion) < 0.005
assert abs(count(ion[1], R) - 2) < 0.005

# ---------- physical coupling ----------
inverse_ph = 1 / fine_structure
t_max = brentq(lambda t: B_of_rapidity(t) - inverse_ph, 1, 2000)
ln_max = t_max - np.log(2)
assert abs(ln_max - (1.5 * pi * inverse_ph + 5 / 6 - np.log(2))) < 1e-6

print("Units: hbar = c = electron mass = 1; charges in units of e")
for c, b in zip(cutoffs, B_numeric):
    print(f"cutoff {c:.0f} mc: B closed form {B_closed(c):.6f}, "
          f"quadrature {b:.6f}, (2/3pi)ln(cutoff) {2*np.log(c)/(3*pi):.6f}")
print(f"constant after the logarithm in B: {constant:.6f}")
print(f"cusp coefficient at cutoff 3 (hbar/mc): formula {cusp_formula:.5f}, "
      f"quadrature {cusp_numeric:.5f}")
print(f"model: alpha {alpha}, Z {Z}, cutoff {cut} mc, "
      f"nuclear width {width} hbar/mc")
print(f"cavity radius {L:.3f} hbar/mc, channels {len(channels)}")
print(f"alpha*B: {alpha*B0:.5f}")
print(f"renormalized coupling alpha/(1+alpha*B): {alpha/(1+alpha*B0):.5f}")
for name, parts in (("N=0", vac), ("N=2", ion)):
    for rad in radii:
        a = [count(x, rad) for x in parts]
        print(f"{name}, window radius {rad:.0f} hbar/mc: number total "
              f"{a[0]:.5f}, diagonal {a[1]:.5f}, linear {a[2]:.5f}, "
              f"remainder {a[3]:.5f}")
print(f"N=0 levels next to zero energy (mc^2): {vac_high:.4f}, {vac_low:.4f}")
print(f"N=0 observed charge (e): cavity {observed:.4f}, "
      f"formula {predicted:.4f}")
print(f"N=0 B read from the cavity: {B_box:.5f}, closed form {B0:.5f}")
print(f"N=0 nonlinear density, window 20: net number {net:.6f}, "
      f"integral of absolute value {moved:.6f}")
print(f"N=0 number in whole cavity: {abs(box_total):.1e} (absolute value), "
      f"near the wall: {near_wall:.5f}")
print(f"N=2 occupied bound level (mc^2): {ion_high:.4f}")
print(f"N=2 observed charge (e): cavity {observed_ion:.4f}, "
      f"formula {predicted_ion:.4f}")
print(f"physical 1/alpha_ph: {inverse_ph:.4f}")
print(f"bare 1/alpha at cutoff 300 mc: {inverse_ph - B_closed(300.0):.4f}")
print(f"largest cutoff for physical alpha_ph: ln {ln_max:.2f}, "
      f"log10 {ln_max/np.log(10):.2f} (cutoff in mc)")
print("tests ok")
```

Running it gives:

```
Units: hbar = c = electron mass = 1; charges in units of e
cutoff 3 mc: B closed form 0.214767, quadrature 0.214784, (2/3pi)ln(cutoff) 0.233133
cutoff 30 mc: B closed form 0.692126, quadrature 0.692143, (2/3pi)ln(cutoff) 0.721757
cutoff 300 mc: B closed form 1.180633, quadrature 1.180650, (2/3pi)ln(cutoff) 1.210380
constant after the logarithm in B: -0.029748
cusp coefficient at cutoff 3 (hbar/mc): formula 0.01246, quadrature 0.01246
model: alpha 0.3, Z 3.0, cutoff 3.0 mc, nuclear width 0.5 hbar/mc
cavity radius 35.867 hbar/mc, channels 198
alpha*B: 0.06443
renormalized coupling alpha/(1+alpha*B): 0.28184
N=0, window radius 5 hbar/mc: number total 0.17909, diagonal 0.00001, linear 0.17907, remainder 0.00001
N=0, window radius 10 hbar/mc: number total 0.18069, diagonal 0.00000, linear 0.18069, remainder 0.00000
N=0, window radius 20 hbar/mc: number total 0.18149, diagonal 0.00000, linear 0.18149, remainder 0.00000
N=2, window radius 5 hbar/mc: number total 1.84532, diagonal 1.77156, linear 0.07475, remainder -0.00099
N=2, window radius 10 hbar/mc: number total 2.05202, diagonal 1.99113, linear 0.06090, remainder -0.00001
N=2, window radius 20 hbar/mc: number total 2.06048, diagonal 1.99997, linear 0.06051, remainder -0.00000
N=0 levels next to zero energy (mc^2): -1.0354, 0.7007
N=0 observed charge (e): cavity 2.8185, formula 2.8184
N=0 B read from the cavity: 0.21464, closed form 0.21477
N=0 nonlinear density, window 20: net number 0.000000, integral of absolute value 0.000804
N=0 number in whole cavity: 7.2e-13 (absolute value), near the wall: -0.18188
N=2 occupied bound level (mc^2): 0.9082
N=2 observed charge (e): cavity 0.9395, formula 0.9395
physical 1/alpha_ph: 137.0360
bare 1/alpha at cutoff 300 mc: 135.8554
largest cutoff for physical alpha_ph: ln 645.91, log10 280.51 (cutoff in mc)
tests ok
```
